# Margin comments: a Sommerfeld factor below one in a wire

**On "$S$".** Let $\psi(x)$ be the electron–hole relative wave function at zero total momentum. For an allowed transition with a constant band matrix element, the strength is proportional to $|\psi(0)|^2$. The factor $S$ divides this by its value without attraction. Continuum waves are compared at equal amplitude far away.

**On "below one": three sites suffice.** Let the separation be $n=-1,0,1$ in steps of $b$, with hopping $-t$ and energy $-U$ at $n=0$. The odd state has no weight at $n=0$. The even states $|0\rangle$ and $(|1\rangle+|{-1}\rangle)/\sqrt2$ give

$$H=\begin{pmatrix}-U&-\sqrt2\,t\\-\sqrt2\,t&0\end{pmatrix},\qquad E_\pm=-\frac U2\pm\sqrt{\frac{U^2}{4}+2t^2}.$$

At $U=0$ each level has weight $1/2$ on $|0\rangle$. Dividing the weights at $U>0$ by this gives

$$S_\pm=1\mp\frac{U}{\sqrt{U^2+8t^2}},\qquad S_++S_-=2.$$

The lower level gains what the upper one loses.

*Numbers.* For a model CdS wire, take $b=c=$ 6.714 Å (compiled value, Biswas 2022), an assumed reduced mass $\mu=$ 0.15 $m_e$ and an assumed $U=$ 0.5 eV. Matching the band-bottom curvature gives $t=\hbar^2/2\mu b^2=$ 0.563 eV. Then $S_+=$ 0.701 and $S_-=$ 1.30.

**On "continuum": lengthen the chain.** On an infinite chain, $\psi_n=\cos(q|n|+\delta)$ has energy $-2t\cos q$, with $0<q<\pi$. The equation at $n=0$ requires $\tan\delta=U/(2t\sin q)$, so with $u=U/2t$

$$S=\cos^2\delta=\frac{\sin^2q}{\sin^2q+u^2}<1,\qquad \int_0^\pi\frac{dq}{\pi}\,S=1-\frac{u}{\sqrt{1+u^2}}.$$

The missing weight, here 0.406, is that of the bound state $e^{-\lambda|n|}$ with $\sinh\lambda=u$. This is the three-site exchange again.

**On "contact model".** Put $q=kb$ and $u=\kappa b$, and let $b\to0$ at fixed $k$ and $\kappa$:

$$S=\frac{k^2}{k^2+\kappa^2}=\frac{E}{E+E_b},\qquad E=\frac{\hbar^2k^2}{2\mu},\quad E_b=\frac{\hbar^2\kappa^2}{2\mu}.$$

With $\kappa=u/b$ from the model wire, $E_b=$ 111 meV. At $E=$ 25 meV above the edge, the contact formula gives $S=$ 0.184 and the chain gives 0.182.

**On "removes the edge".** The density of states is proportional to $1/k$, so absorption follows $S/k$. Without attraction this diverges as $E^{-1/2}$. With contact attraction it is $k/(k^2+\kappa^2)$, which vanishes at the edge and peaks at $E=E_b$.

**On "a Coulomb tail".** Now take $V=-\hbar^2/[\mu a(|x|+d)]$ and $y=|x|+d$. Let $F,G$ be the regular and irregular Coulomb waves of unit far amplitude, with $F'G-FG'=k$. The even solution has zero slope at $y=d$, hence

$$S=\frac{k^2}{F'(d)^2+G'(d)^2}.$$

For $k\to0$ at fixed $y$, $F\to\sqrt{\pi ky}\,J_1(s)$ and $G\to-\sqrt{\pi ky}\,Y_1(s)$, where $s=\sqrt{8y/a}$. Differentiation gives

$$\frac Sk\to\frac{a}{2\pi\,[J_0^2(s_0)+Y_0^2(s_0)]},\qquad s_0=\sqrt{8d/a}.$$

Thus $S\propto k$, and the edge absorption is finite. If the host screens the tail, $a=4\pi\varepsilon_0\varepsilon_h\hbar^2/\mu e^2$. For assumed $\varepsilon_h=$ 2 and $d=$ 2 nm, the limit of $S/k$ is 0.844 nm.